# Piezoelectric acoustic-phonon mobility and its inverse square-root temperature law

A mobility calculation for a piezoelectric semiconductor must settle early whether acoustic phonons can be represented by a deformation potential, or whether the long-range electric potential of the strain needs separate treatment. The two couplings differ by one power of the phonon wavevector $q$, and this changes both the size of the mobility and its temperature law. For electrons in AlN at 100 K, with the rough constants used below, the deformation potential alone gives about 31,000 cm²/Vs and the piezoelectric coupling alone about 4,600 cm²/Vs. Leaving out the second would spoil the result.

The carriers have charge magnitude $e$ and occupy one isotropic parabolic band of mass $m$. They are nondegenerate and the applied field is weak. SI units are used.

## One longitudinal wave

Take a displacement $u(x)=u_q e^{iqx}$ in a medium of mass density $\rho$, stiffness $c$ at fixed electric field, piezoelectric constant $e_p$ and permittivity $\varepsilon$ at fixed strain. The strain is $\eta=iqu$. The electric displacement and stress are

$$D=\varepsilon\mathcal E+e_p\eta,\qquad \sigma=c\eta-e_p\mathcal E .$$

"Unscreened" means that the carriers add no charge of their own, so $iqD=0$ and hence $D=0$. Then $\mathcal E=-iqe_pu/\varepsilon$. Since $\mathcal E=-iq\varphi$,

$$\varphi=\frac{e_p}{\varepsilon}\,u .$$

The potential follows the displacement itself, while a deformation potential follows the strain and so carries an extra $q$. Long waves therefore matter more here.

The field also stiffens the lattice. Inserting $\mathcal E=-e_p\eta/\varepsilon$ in the stress gives

$$\sigma=c_D\eta,\qquad c_D=c+\frac{e_p^2}{\varepsilon}=\rho v^2,$$

where $v$ is the actual sound speed. Define the dimensionless coupling

$$K^2=\frac{e_p^2}{\varepsilon\rho v^2}=\frac{x}{1+x},\qquad x=\frac{e_p^2}{\varepsilon c}.$$

*Limit.* For weak coupling $K^2\to x$; for strong coupling $K^2\to1$, because the stiffening reduces the motion that creates the potential.

## A thermal population of waves

In a volume $V$, a mode of frequency $\omega=vq$ and occupation $N$ has squared displacement matrix elements $\hbar N/(2\rho V\omega)$ for absorption and $\hbar(N+1)/(2\rho V\omega)$ for emission. In the equipartition regime, $\hbar\omega\ll k_BT$, we have $2N+1\simeq2k_BT/\hbar\omega$. The sum of the two squared matrix elements of the potential energy, multiplied by $V$, is

$$S(q)=\frac{e^2e_p^2}{\varepsilon^2}\,\frac{\hbar}{2\rho vq}\,\frac{2k_BT}{\hbar vq}
=\frac{e^2K^2k_BT}{\varepsilon q^2}.$$

*Classical check.* The elastic and field energy of the pair $\pm q$ is $Vc_Dq^2|u_q|^2$. Its two real amplitudes share $k_BT$, so $\langle|u_q|^2\rangle=k_BT/(Vc_Dq^2)$. Multiplying by $V(ee_p/\varepsilon)^2$ returns the same $S(q)$, with no $\hbar$.

## The momentum relaxation rate

If the phonon energy is small compared with the carrier energy $E$, the collision is nearly elastic and $|\mathbf k'|=|\mathbf k|=k$. The golden rule, with each final state weighted by the fraction $1-\cos\theta$ of forward momentum lost, gives

$$\frac1\tau=\frac{2\pi}{\hbar}\int\frac{d^3k'}{8\pi^3}\,S(q)(1-\cos\theta)\,\delta(E-E').$$

Spin is conserved, so only one spin state is counted. Integrating the delta function over $k'$ replaces $k'^2dk'\,\delta(E-E')$ by $mk/\hbar^2$:

$$\frac1\tau=\frac{mk}{4\pi^2\hbar^3}\int d\Omega\,S(q)(1-\cos\theta).$$

Because $q^2=2k^2(1-\cos\theta)$, the angular factor cancels:

$$S(q)(1-\cos\theta)=\frac{e^2K^2k_BT}{2\varepsilon k^2}.$$

The solid angle supplies $4\pi$, and

$$\frac1\tau=\frac{e^2K^2k_BT\,m}{2\pi\varepsilon\hbar^3k}.$$

Fast carriers are deflected less: $\tau\propto\sqrt E/T$.

*Small-angle limit.* Without the factor $1-\cos\theta$ the integral diverges. With a cutoff $q_{\min}$, the ratio of the total rate to the momentum rate is

$$\frac12\int_{\theta_{\min}}^{\pi}\frac{\sin\theta\,d\theta}{1-\cos\theta}
=\frac12\ln\frac{2}{1-\cos\theta_{\min}}=\ln\frac{2k}{q_{\min}} .$$

Angular quadrature gives 2.996, 5.298 and 7.601 for $q_{\min}/k=0.1$, 0.01 and 0.001, a step of $\ln10$ each time. A mobility computed from the total rate would thus depend on the cutoff.

## From the rate to the mobility

Let a force $F$ act along axis $i$, and write $f=f_0[1+(F/k_BT)\Phi]$ with $f_0\propto e^{-E/k_BT}$. The drift term is $F\,\partial f_0/\partial p_i=-Fv_if_0/k_BT$. With detailed balance, $f_0(\mathbf k)W(\mathbf k\to\mathbf k')=f_0(\mathbf k')W(\mathbf k'\to\mathbf k)$, the steady Boltzmann equation becomes

$$L\Phi\equiv\sum_{\mathbf k'}W(\mathbf k\to\mathbf k')[\Phi(\mathbf k)-\Phi(\mathbf k')]=v_i,
\qquad \mu=\frac{e}{k_BT}\langle v_i\Phi\rangle .$$

The brackets denote an average over $f_0$. For elastic, isotropic scattering the azimuthal average of $\mathbf v'$ about $\mathbf v$ is $\mathbf v\cos\theta$. Hence $L(v_i\tau)=v_i$, and $\Phi=v_i\tau(E)$ solves the equation. Since $\langle v_i^2\tau\rangle=2\langle E\tau\rangle/3m$ and $\langle E\rangle=3k_BT/2$,

$$\mu=\frac em\,\bar\tau,\qquad
\bar\tau=\frac{\int_0^\infty E^{3/2}e^{-E/k_BT}\tau\,dE}{\int_0^\infty E^{3/2}e^{-E/k_BT}dE}.$$

Let $\tau_T$ be $\tau$ at $E=k_BT$, where $k=k_T=\sqrt{2mk_BT}/\hbar$:

$$\tau_T=\frac{2\pi\varepsilon\hbar^3k_T}{e^2K^2k_BT\,m}
=\frac{2\sqrt2\,\pi\varepsilon\hbar^2}{e^2K^2\sqrt{mk_BT}} .$$

With $\tau=\tau_T\sqrt{E/k_BT}$ the average is

$$\bar\tau=\tau_T\frac{\Gamma(3)}{\Gamma(5/2)}=\tau_T\frac{2}{3\sqrt\pi/4}=\frac{8}{3\sqrt\pi}\,\tau_T .$$

Multiplying by $e/m$ and using $\pi/\sqrt\pi=\sqrt\pi$,

$$\boxed{\;\mu=\frac{16\sqrt{2\pi}\,\hbar^2\varepsilon}{3eK^2m^{3/2}(k_BT)^{1/2}}\;}$$

The phonon population contributes $T^{-1}$ and the longer relaxation time of faster carriers contributes $T^{+1/2}$. The law $\mu\propto T^{-1/2}$ therefore also requires $K^2$, $\varepsilon$ and $m$ to be independent of temperature.

*Comparison limit.* For a deformation potential $\Xi$, the potential energy is $\Xi iqu$ and $S=\Xi^2k_BT/c_l$, with $c_l$ a longitudinal stiffness. This is independent of $q$, so the angular integral gives $1/\tau\propto Tk$ and $\mu\propto T^{-3/2}$.

*Strong-screening limit.* For $K^2\ll1$, where the accompanying change of stiffening can be ignored, static Debye screening multiplies $S$ by $q^4/(q^2+q_D^2)^2$, with $q_D^2=ne^2/(\varepsilon k_BT)$. If $q_D\gg2k$ for the relevant carriers, then $S\propto Tq^2/q_D^4\propto T^3q^2$ at fixed density $n$. The angular integral gives $1/\tau\propto T^3k^3$ and so $\mu\propto T^{-9/2}$. This is a formal limit for the AlN example below: at 100 K, even $q_D=2k_T$, with $k_T$ the wavevector at $E=k_BT$, would need about $1.2\times10^{18}$ cm⁻³. That is 1.5 times the effective density of states, so the electrons would no longer be nondegenerate. The inverse square root belongs to the unscreened case.

## Several modes and a crystal axis

In direction $\mathbf n$, the piezoelectric tensor gives a vector $h_l=n_ie_{i,lm}n_m$, and the argument for one wave gives $\varphi=\mathbf h\cdot\mathbf u/\varepsilon$. Let $\Gamma_0$ be the elastic matrix whose eigenvalues are $\rho v^2$ without piezoelectricity. The field energy changes it to $\Gamma=\Gamma_0+\mathbf h\mathbf h^T/\varepsilon$. Equipartition gives the displacement covariance $k_BT\,\Gamma^{-1}/(Vq^2)$, so all branches together have

$$K^2(\mathbf n)=\frac{\mathbf h^T\Gamma^{-1}\mathbf h}{\varepsilon}.$$

To invert $\Gamma$, try $\mathbf a=\beta\Gamma_0^{-1}\mathbf h$ in $\Gamma\mathbf a=\mathbf h$. This gives $\beta(1+x)=1$ with $x=\mathbf h^T\Gamma_0^{-1}\mathbf h/\varepsilon$. Thus $K^2=x/(1+x)$ again.

The coupling now depends on direction, and $v_i\tau(E)$ is in general only a trial solution. Detailed balance makes $L$ symmetric and non-negative:

$$\langle\phi L\phi\rangle=\tfrac12\Big\langle\sum_{\mathbf k'}W(\phi-\phi')^2\Big\rangle .$$

If $L\Phi=v_i$, the Cauchy–Schwarz inequality gives $\langle v_i\phi\rangle^2=\langle\phi L\Phi\rangle^2\le\langle\phi L\phi\rangle\langle\Phi L\Phi\rangle$. Therefore

$$\mu\ge\frac{e}{k_BT}\frac{\langle v_i\phi\rangle^2}{\langle\phi L\phi\rangle}.$$

Take $\phi=k_ig(E)$ with $g\propto\sqrt E$, the energy dependence of the isotropic solution. In an elastic collision $(\phi-\phi')^2=g^2q^2n_i^2$, and the $q^2$ cancels that in $W\propto K^2(\mathbf n)/q^2$. For pairs $\mathbf k,\mathbf k'$ spread uniformly over an energy sphere, $\mathbf n$ is also uniform. The isotropic factor $K^2/3$ is thus replaced by the spherical average of $n_i^2K^2(\mathbf n)$, and the boxed formula holds as a lower bound with

$$K_i^2=3\,\langle n_i^2K^2(\mathbf n)\rangle_{\rm sphere}.$$

*Isotropic limit.* Constant $K^2$ gives $K_i^2=K^2$. In general, the mean of $K_i^2$ over three perpendicular axes is the spherical mean of $K^2$.

## Electrons in AlN at 100 K

Wurtzite AlN suits the problem because it is strongly piezoelectric. The inputs are rough typical values: $m=0.30\,m_e$, relative permittivity 9.0, $(c_{11},c_{13},c_{33},c_{44})=(400,100,390,120)$ GPa and $(e_{15},e_{31},e_{33})=(-0.4,-0.6,1.5)$ C/m². The small anisotropy of mass and permittivity is ignored.

Along the $c$ axis, $x=e_{33}^2/(\varepsilon c_{33})=0.0724$, so $K^2=0.0724/1.0724=0.0675$. A wave travelling across $c$ couples through its shear motion along $c$, and $K^2=0.016$. The spherical mean is 0.0302.

With this mean, $k_T=0.2605$ nm⁻¹ and

$$\tau_T=\frac{2\pi(7.97\times10^{-11})(1.055\times10^{-34})^3(2.605\times10^8)}{(1.602\times10^{-19})^2(0.0302)(1.381\times10^{-21})(2.733\times10^{-31})}\ {\rm s}=0.52\ {\rm ps}.$$

Multiplying the unrounded value, 0.5223 ps, by $8/(3\sqrt\pi)=1.505$ gives $\bar\tau=0.786$ ps, and

$$\mu=\frac{(1.602\times10^{-19})(0.786\times10^{-12})}{2.733\times10^{-31}}=0.46\ {\rm m^2/Vs}\approx4600\ {\rm cm^2/Vs}.$$

This represents an isotropic substitute for the crystal. The directional couplings are $K_c^2=0.053$ along $c$ and $K_a^2=0.019$ across it, which give about 2,600 and 7,400 cm²/Vs. The weight $n_i^2$ explains the contrast: current along $c$ is degraded mainly by the strongly coupled waves near that axis. Enlarging the trial function from $k_i$ to $k_i$ times $1,k_c^2,k_c^4,k_c^6$ raises these mobilities by 1.5% and 1.3%, so the one-function bound is close.

With the same constants at each temperature, and $\Xi=9$ eV, $c_l=c_{33}$, an optical phonon of 0.11 eV and high-frequency permittivity 4.5, the separate mobilities in cm²/Vs are:

| $T$ (K) | Piezoelectric | Deformation | Polar optical |
|---|---|---|---|
| 100 | 4600 | 31,000 | $1.0\times10^7$ |
| 200 | 3300 | 11,000 | 18,000 |
| 300 | 2700 | 6000 | 2000 |

The last column comes from a numerical solution of the Boltzmann equation with optical-phonon absorption and emission. It equals the piezoelectric mobility near 280 K. Around room temperature the total mobility in this model therefore does not follow $T^{-1/2}$. Even at 100 K the law is only approximate for the total: adding the deformation-potential rate to the piezoelectric one at each energy lowers the mobility to about 3,800 cm²/Vs and changes the local temperature exponent to about $-0.67$.

## Testing the assumptions on these numbers

**Energy exchange.** With the longitudinal sound speed along $c$, 11.3 km/s, a phonon of $q=2k_T$ has energy $0.45\,k_BT$ at 100 K, which is not very small. The variational equation was therefore solved with the full Bose occupation and energy change, using $k_i$ times the powers $k^0$ to $k^4$. The mobility rises by only 0.7% at 100 K and 0.2% at 300 K, and the exponent between them becomes $-0.504$. The sum $2N+1$ exceeds its equipartition value $2k_BT/\hbar\omega$, which alone would lower the mobility, so the other effects of energy exchange must outweigh that one. The ratio $0.45$ grows as $T^{-1/2}$ and reaches one near 20 K. For such a phonon $2N+1$ is then 8% above its equipartition value, and the approximation worsens on further cooling.

**Density and field.** For $n=10^{14}$ cm⁻³ the screening length is 207 nm, and screening changes the mobility by 0.08%. The ratio of $n$ to the effective density of states is $1.3\times10^{-4}$, so degeneracy is negligible. With the mean mobility, the drift speed $\mu\mathcal E$ would equal the longitudinal sound speed at about 250 V/cm. For current across $c$ the mobility is higher and the coupled shear wave travels at only 6.1 km/s, so the corresponding field is about 80 V/cm. The weak-field result should be used well below the lower value.

**Weak coupling.** The ratio $\hbar/(\tau_Tk_BT)=0.15$ measures the loss of momentum. The broadening of a carrier state follows the total collision rate, which small-angle collisions make larger: with the screening length above, $\hbar$ times that rate is about $0.6\,k_BT$ at $E=k_BT$. Sharp carrier states are therefore a rough approximation here, and the resulting correction to the mobility is not calculated. The optical phonons also make the carrier heavier. In units of the optical-phonon energy, with $p=k\sqrt{\hbar/2m\omega_{\rm LO}}$ and Fröhlich coupling $\alpha$, the second-order energy shift is

$$-\frac{\alpha}{\pi}\int_0^\infty dq\int_{-1}^{1}\frac{dy}{1+q^2-2pqy}.$$

Its $p^2$ term is $-(\alpha/\pi)(8/3)\int_0^\infty q^2(1+q^2)^{-3}dq=-\alpha/6$, because the last integral is $\pi/16$. The kinetic energy $p^2$ becomes $p^2(1-\alpha/6)$. With $\alpha=0.677$, putting the heavier mass into $m^{-3/2}$ multiplies the mobility by 0.84. This applies if 0.30 is the bare band mass, not a mass that already includes the effect.

**The real material.** Donors in AlN are deep and freeze out at 100 K, so the example assumes photoexcited electrons and ignores scattering by the accompanying holes. Purity is a demanding assumption. At the same screening length, a Born estimate gives singly charged impurities at $1.1\times10^{16}$ cm⁻³ the same mobility as the piezoelectric coupling alone. Adding the two rates then leaves at most half of 4,600 cm²/Vs, since averaging $\tau_1\tau_2/(\tau_1+\tau_2)$ over energy cannot exceed the same combination of averages. Ten times more impurities would by themselves limit the mobility to about 460 cm²/Vs. The Born approximation is poor for carriers this slow, so these are sizes only. The piezoelectric value is therefore one contribution to scattering, not a forecast for a device.

## Computed results

```
AlN, rough typical constants; main temperature 100.0 K
band mass 0.30 m_e; static, high-frequency permittivity 9.0, 4.5
c11 c13 c33 c44 = 400 100 390 120 GPa; mass density 3250 kg/m^3
e15 e31 e33 = -0.4 -0.6 1.5 C/m^2
optical phonon 0.11 eV; deformation potential 9.0 eV
electron density 1.0e+14 cm^-3
K^2 along c, at 45 deg, across c: 0.0675 0.0449 0.0165
K^2 spherical mean 0.03024; relative shift on halving mesh 5.0e-12
transport K^2 along c 0.05282, across c 0.01895
thermal energy 8.617 meV
thermal wavevector sqrt(2mkT)/hbar 0.2605 nm^-1
momentum relaxation time at E=kT 0.5223 ps
averaged relaxation time 0.7858 ps
MAIN mobility 4606.7 cm^2/Vs = 0.46067 m^2/Vs
mobility along c 2637.3, across c 7351.6 cm^2/Vs
gain from larger angular basis: along c 1.507 %, across c 1.329 %
T (K): piezoelectric, deformation, polar optical mobility (cm^2/Vs)
  100: 4606.7, 31011, 1.008e+07
  200: 3257.5, 10964, 1.802e+04
  300: 2659.7, 5968, 2047
temperature exponent, elastic golden rule -0.50000
temperature exponent, deformation potential -1.50000
exponent 100-300 K with energy exchange -0.5041
total/momentum rate for q_min/k = 0.1, 0.01, 0.001: 2.996, 5.298, 7.601
stiffened longitudinal sound speed along c 11.34 km/s
phonon energy at q=2k_thermal over kT 0.451
mobility factor from energy exchange at 100, 200, 300 K: 1.0067, 1.0033, 1.0022
relative shift of that factor with basis size 2.2e-06
screening length 207.0 nm; mobility factor from screening 1.00080
degeneracy measure n/Nc 1.26e-04
collision broadening hbar/(tau kT) 0.146
polaron coupling alpha 0.677; mobility factor from polaron mass 0.835
polar optical equals piezoelectric mobility at 282 K
ionized impurity density giving equal mobility 1.10e+16 cm^-3
field where drift speed equals sound speed 246 V/cm
```
